Why semilocal functionals underestimate the iron phosphate voltage, and Hubbard U raises it

A Hubbard correction of 4 eV on iron lowers a filled d level by 2 eV. If the inserted electron's level fixed the lithium insertion voltage, the voltage would rise by 2 V. Yet when every d orbital is exactly full or exactly empty, the correction adds nothing to the total energy, and the voltage then does not move at all. Reasoning from the level therefore fails, and with it the account in which the inserted electron repels itself and U removes that repulsion. Without a better account one cannot say why the correction raises the voltage, by how much, or when it would lower it.

The explanation developed here compares the two phases. A semilocal functional gives too low an energy to a d shell whose electron count fluctuates through mixing with oxygen. In the model used here the fluctuation is larger in FePO₄ than in LiFePO₄, so the empty host is made too stable and has too little to gain from taking up lithium. The Hubbard term puts the missing energy back.

**The voltage and the model**

For FePO₄ + Li → LiFePO₄, with Li in the metal, the mean voltage is

eV = E(FePO₄) + E(Li) − E(LiFePO₄),

per formula unit, with pressure–volume work and entropy left out. Too low an energy for FePO₄ lowers V; too low an energy for LiFePO₄ raises it.

Iron is high-spin in both phases. The five majority-spin d orbitals and their ligand partners are full, so their count does not fluctuate. They add a constant and a fixed shift of the minority d level, the same in every treatment; the shift is included in the d energy below. What remains is five minority-spin d orbitals, each coupled by tᵢ to one combination of oxygen 2p orbitals. FePO₄ has five electrons in these ten spin orbitals: nominally full ligands and an empty d set. LiFePO₄ has six, the sixth on iron. With N̂ the minority d count, the Hamiltonian is

H = h₀ + (U/2) N̂(N̂ − 1),

where h₀ holds the couplings and the d energy Δ, measured from the ligand level. Moving the first electron from ligand to iron costs Δ; moving one onto iron that already holds a minority electron costs Δ + U. Geometry, Δ and tᵢ are the same in both phases. The energy of lithium metal is taken to be the same in all treatments, so it cancels when voltages are compared.

**What the semilocal energy leaves out**

Take a frozen d orbital holding a fraction f of an electron. The exact energy is that of a mixture of the empty and filled cases, hence a straight line in f. The Hartree energy is instead Jf²/2, with J the orbital's self-repulsion, and it differs from its own chord by

Jf²/2 − fJ/2 = −(J/2) f(1 − f).

Semilocal exchange and correlation cancel part of this. To see how much, I integrated the PBE energy numerically for a 3z² − r² orbital with radial part r² exp(−ζr) and ζ = 3.3 per bohr, a rough iron-like value. Spherical 3s and 3p shells (exponent 4.5 per bohr) and five majority 3d electrons were present. At f = 1/2 PBE lies 2.7 eV below its chord. A parabola −(K/2) f(1 − f) has depth K/8 there, so K is about 21 eV. The figure depends on the orbitals: Hartree–Fock orbitals of the Fe³⁺ ion give a depth of about 3 eV and a K of about 24 eV. These are bare values; relaxation and screening, not computed here, must reduce them before they can be compared with a U of a few eV in a solid.

The model therefore represents the semilocal interaction by a parabola in the mean count N = ⟨N̂⟩ that is right at integers:

E_sl = ⟨h₀⟩ + (U/2) N(N − 1).

The exact interaction follows from ⟨N̂²⟩ = N² + var N̂:

(U/2)⟨N̂² − N̂⟩ = (U/2) N(N − 1) + (U/2) var N̂.

The semilocal form thus drops (U/2) var N̂. For 0 < N < 1 it is even negative, although N̂(N̂ − 1) has no negative eigenvalue.

**What the Hubbard term puts back**

Let n be the d-orbital occupation matrix. For a single determinant and i ≠ j, ⟨n̂ᵢn̂ⱼ⟩ = nᵢᵢnⱼⱼ − |nᵢⱼ|², while n̂ᵢ² = n̂ᵢ. Summing ⟨n̂ᵢn̂ⱼ⟩ − nᵢᵢnⱼⱼ over all pairs gives

var N̂ = Σᵢ (nᵢᵢ − nᵢᵢ²) − Σ_{i≠j} |nᵢⱼ|² = Tr n(1 − n) ≡ D.

The usual rotationally invariant correction is (U'/2) Tr n(1 − n). With U' = U it restores the variance energy of a determinant and turns the semilocal form into the Hartree–Fock energy of this model. It vanishes when all occupations are 0 or 1. Its derivative with respect to an occupation, U'(1/2 − n), does not: a filled level moves by −U'/2 and an empty one by +U'/2. This is why levels and total energies tell different stories.

**The sign of the voltage error**

The missing energy can be bounded in each phase. Let γ be the one-electron density matrix of the exact ground state, and let γ_sl, with count N_sl, minimize E_sl. The identity above gives

E_exact = E_sl[γ] + (U/2) var_exact.

Since the interaction is quadratic in N,

E_sl[γ] − E_sl[γ_sl] = Tr h_sl(γ − γ_sl) + (U/2)(N − N_sl)²,

where h_sl is h₀ plus U(N_sl − 1/2) on the d orbitals. The determinant γ_sl fills the lowest levels of h_sl, so the trace cannot be negative, and neither can the square. Hence E_exact − E_sl ≥ (U/2) var_exact, with E_sl now the minimum. In the other direction, the semilocal determinant is a trial state for H with energy E_sl + (U/2)D_sl, and E_exact cannot lie above it. Together,

(U/2) var_exact ≤ E_exact − E_sl ≤ (U/2) D_sl.

Taking the lower bound for FePO₄ and the upper one for LiFePO₄,

e(V_exact − V_sl) ≥ (U/2)[var_exact(FePO₄) − D_sl(LiFePO₄)].

If the bracket is positive, the semilocal voltage is too low.

**Why the host fluctuates more**

Weak coupling shows the cause. Let a small occupation x enter a d orbital from its full ligand partner at cost g. To leading order the energy is gx − 2t√x. It is lowest at √x = t/g, where it equals −t²/g. The fluctuation x(1 − x) is then about t²/g², so a smaller cost means a larger fluctuation.

The exact costs are Δ in FePO₄ and Δ + U in LiFePO₄. The semilocal costs are the slopes of its parabola, Δ + U(N − 1/2), at N = 0 and N = 1: Δ − U/2 and Δ + U/2. Both are too small by U/2. In LiFePO₄ one channel is also blocked, because its ligand and d orbitals are both full. With equal d energies and Δ > U/2, the second-order error is

e(V_exact − V_sl) = Σᵢ tᵢ² [1/(Δ − U/2) − 1/Δ] − Σ'ᵢ tᵢ² [1/(Δ + U/2) − 1/(Δ + U)],

the prime omitting the blocked channel. Over common denominators the brackets become

(U/2)/[Δ(Δ − U/2)] and (U/2)/[(Δ + U/2)(Δ + U)].

The first is larger and multiplies more channels, so the error is positive. The same misplacement of the d level does more harm where the transfer gap is small. The Hubbard term raises empty d levels by U'/2, so U' = U restores both gaps at this order.

**Numbers for the model**

Take U = 4 eV and Δ = 4 eV, with couplings of 2 eV in two σ channels and 1 eV in three π channels. One π-type d orbital is lowered by 0.1 eV, so that the sixth electron has a definite place. The ten spin orbitals give 252 states for FePO₄ and 210 for LiFePO₄, few enough to diagonalize H in full. The semilocal and +U energies were found self-consistently.

In FePO₄ the semilocal count is N = 0.472, so its interaction energy is 2 × 0.472 × (−0.528) = −0.50 eV, the impossible sign noted above. The other results are:

FePO₄: var_exact = 0.282, D_sl = 0.416, missing energy 0.677 eV.
LiFePO₄: var_exact = 0.119, D_sl = 0.171, missing energy 0.285 eV.

The semilocal voltage is therefore too low by 0.677 − 0.285 = 0.39 V. The bound guarantees 2 × (0.282 − 0.171) = 0.22 V.

The second-order formula, with the small splitting included, would give 2.35 V, six times too much. It needs t to be small beside Δ − U/2, and here both are 2 eV for the σ channels. It also holds the semilocal gaps fixed, whereas charge moving onto iron raises the d level and so limits further transfer. Solving the semilocal channels to all orders in t at fixed gaps, with the exact energies kept, still gives about 1.2 V; the self-consistent rise of the d level brings this down to 0.39 V. With all couplings divided by twenty the second-order formula agrees with the full calculation to 2 %. It explains the sign and is no estimate at full coupling.

**How the voltage follows U'**

The +U energy is stationary with respect to the orbitals, so only its explicit dependence on U' contributes to the derivative: dE/dU' = D/2. With the same U' in both phases,

e dV/dU' = ½[D(FePO₄) − D(LiFePO₄)].

At U' = 0 this is (0.416 − 0.171)/2 = 0.12 V per eV. At U' = 4 eV the values of D have fallen to 0.300 and 0.121, and the slope to 0.09 V per eV. The accumulated rise is 0.23 V at 2 eV and 0.42 V at 4 eV. The last value exceeds the required 0.39 V because a determinant omits correlation: the +U energy lies above the exact one by 0.037 eV in FePO₄ but by 0.003 eV in LiFePO₄.

Two changes of the model show what carries the effect. With the couplings practically removed, U' = 4 eV moves the filled level by −2.00 eV and the voltage by nothing. With the couplings of LiFePO₄ alone multiplied by four, that phase becomes the more strongly mixed one, and the same U' lowers the voltage by 0.44 V. A Hubbard term with the same U' in both phases raises an insertion voltage when the delithiated phase has the larger D over the range of U' applied.

**Beside the real material**

The measured voltage is roughly 3.5 V, and semilocal calculations fall short by several tenths of a volt. The values of U, Δ and the couplings are rough choices. The model gives voltage differences, not the absolute voltage, and its 0.39 V shows the size this mechanism can have. Changing Δ alone to 2 eV or 6 eV turns it into 0.515 V or 0.264 V.

The model also has no Fe–Fe hopping, so the 0.1 eV splitting keeps the sixth electron in one orbital. If like d orbitals are joined along a chain into bands of bare width 0.2 eV, the semilocal solution spreads that electron over the three π-type orbitals. D(LiFePO₄) then rises to 0.73, above the host's 0.42, and the slope at U' = 0 turns to −0.16 V per eV. The net rise at U' = 4 eV is still 0.40 V, and 0.17 V for a width of 0.8 eV. The ordering of D found above therefore holds only where the occupied minority orbital is split off by more than about its bandwidth.

Real electrodes break the assumption of equal bonds. If Fe–O bonds are 6 % longer in LiFePO₄ than in FePO₄ and couplings vary as the inverse 3.5th power of length, the host's couplings are larger by a factor of 1.23. The error becomes 0.51 V if the couplings of LiFePO₄ keep the values used above, and 0.47 V if those of FePO₄ do. An Fe–O repulsion of 0.5 eV acts in two opposite ways. It binds a transferred electron to the hole it leaves, which makes the first transfer in FePO₄ cheaper and by itself would increase the error. It also lowers the effective U from 4 to 3 eV, which reduces the error. The second effect is the larger, and together they give 0.32 V. Using a U' larger by 0.5 eV in FePO₄ alone adds 0.07 V. Ideal spin entropy in both phases and three equally accessible orbitals in LiFePO₄ would together contribute about 0.02 V at room temperature; a splitting of the orbitals makes this smaller.

A further omission, possibly as large as the effect itself, is the functional's error at integer occupation. For the isolated, frozen 3d orbital holding one electron, PBE gives −2.6 eV where the exact interaction energy is zero (−2.9 eV with the Hartree–Fock orbital of Fe³⁺; with that ion's other shells present, the exchange part of the error is only about −0.6 eV). That sign makes the filled orbital too stable, which by itself would raise the voltage, contrary to the self-repulsion account. The number cannot be carried over to the solid, where other shells, relaxation and screening change it, so the sign and size of this error there remain open; even a modest fraction of 2.6 eV would matter beside 0.39 eV. The Hubbard term, being zero at integers, does not correct it. Agreement of a +U voltage with experiment may therefore include a cancellation between this error, that of lithium metal and the choice of U'.
